**Remote-phonon absorption through a nonpolar interlayer**

The program tests the factor \(e^{-2qd}\) for the squared coupling of a silicon electron to a hafnium oxide surface phonon, where \(q\) is the in-plane wavevector and \(d\) the thickness of an interlayer with silicon's permittivity. The rate ratio \(F\) to direct contact is the average of this factor over scattering angle with weight \(1/q\). Assertions compare the layer electrostatics with a finite-difference Poisson solution, and the phonon energy and zero-point strength with a weakly damped response. The allowed band of \(q\), the absorption rates and \(F\) are compared with a direct sum over final states. Further assertions cover the finite-depth overlap, the screening derivative, the equal-mass limit of the anisotropic average and the nondegenerate limit. For 1 nm at 300 K the output gives \(q\) from 0.10 to 0.82 nm\(^{-1}\) and \(F=0.535\), a reduction of about 1.9. It also shows how \(F\) changes with interlayer permittivity, a metal gate, electron depth, screening, degeneracy, valley mass and temperature.

## Verification by program

```python
"""Remote-phonon absorption by a silicon inversion-layer electron near HfO2.

Result under test: a nonpolar interlayer of thickness d, with the permittivity
of silicon, multiplies the squared coupling at in-plane wavevector q by
exp(-2 q d).  Absorption allows only k'-k <= q <= k'+k, and the rate ratio is
the angular average of exp(-2 q d) with weight 1/q.

Symbols: k, k' initial and final electron wavevectors; theta the angle between
them; E electron energy; w phonon energy; T potential at the silicon surface
divided by that at the oxide face; D difference of inverse permittivity sums.
Internal units: nm, eV; masses in electron masses; permittivities relative.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                 # e^2/eps0, eV nm
KB = sc.k / sc.e                                 # eV/K

# Rough typical parameters of the Si / interlayer / HfO2 stack
TEMP, MASS, MASS_LONG = 300.0, 0.19, 0.92
EPS_SI, EPS_OXIDE_LIKE = 11.7, 3.9
SOFT = (0.012, 22.0, 6.5)      # transverse energy, permittivity below, above
UPPER = (0.048, 6.5, 5.0)
THICK, GATE_DIST, DEPTH = 1.0, 3.0, 1.2          # nm
DENSITY = 0.05                                  # nm^-2
KT = KB * TEMP


def stack(q, d, eps_il):
    """Effective permittivity seen from the oxide, and transmission T."""
    th = np.tanh(q * d)
    eff = eps_il * (EPS_SI + eps_il * th) / (eps_il + EPS_SI * th)
    trans = eps_il / (eps_il * np.cosh(q * d) + EPS_SI * np.sinh(q * d))
    return eff, trans


def mode(q, d=0.0, eps_il=EPS_SI, gate=np.inf, branch=SOFT):
    """Phonon energy, D and T; an ideal metal may lie behind the oxide."""
    w_to, e_low, e_high = branch
    eff, trans = stack(q, d, eps_il)
    c = 1 / np.tanh(q * gate)
    w = w_to * np.sqrt((e_low * c + eff) / (e_high * c + eff))
    return w, 1 / (e_high * c + eff) - 1 / (e_low * c + eff), trans


def bose(w, kt):
    return 1 / np.expm1(w / kt)


def hbar_rate(d, energy=KT, kt=KT, sign=1, weight=None, n=400, **kw):
    """hbar times golden-rule rate (eV); sign +1 absorption, -1 emission."""
    cos = np.cos((np.arange(n) + 0.5) * np.pi / n)
    k = np.sqrt(MASS * energy / C)
    w = mode(np.full(n, 0.4), d, **kw)[0]
    for _ in range(15):        # phonon energy may depend on q
        kf = np.sqrt(MASS * (energy + sign * w) / C)
        q = np.sqrt(k * k + kf * kf - 2 * k * kf * cos)
        w, diff, trans = mode(q, d, **kw)
    step = 1e-5
    slope = (mode(q + step, d, **kw)[0] - mode(q - step, d, **kw)[0]) / (2 * step)
    jac = 1 - sign * slope * (kf - k * cos) / q * MASS / (2 * C * kf)
    occ = bose(w, kt) + (sign < 0)
    val = COUL * w * diff * trans**2 * occ / (2 * q) / np.abs(jac)
    if weight is not None:
        val = val * weight(q, cos)
    return MASS / (2 * C) * np.mean(val)


def ratio(d=THICK, **kw):
    return hbar_rate(d, **kw) / hbar_rate(0.0, **kw)


def poisson(q, eps_ox, eps_il, d, t, h=0.01, far=40.0):
    """Finite-difference potential of a unit sheet charge at the oxide face."""
    n_ox, n_il, n_si = (int(round(x / h)) for x in (t, d, far))
    eps = np.r_[np.full(n_ox, eps_ox), np.full(n_il, eps_il),
                np.full(n_si, EPS_SI)]
    size = len(eps) - 1
    band = np.zeros((3, size))
    band[1] = (eps[:-1] + eps[1:]) * (1 / h + q * q * h / 2)
    band[0, 1:] = band[2, :-1] = -eps[1:-1] / h
    source = np.zeros(size)
    source[n_ox - 1] = 1.0
    phi = solve_banded((1, 1), band, source)
    return phi[n_ox - 1], phi[n_ox + n_il - 1]


# Electrostatics against the finite-difference solution
for q in (0.2, 0.7):
    for eps_il in (EPS_SI, EPS_OXIDE_LIKE):
        for t in (GATE_DIST, 40.0):
            for eps_ox in (22.0, -2.0):
                face, surface = poisson(q, eps_ox, eps_il, THICK, t)
                eff, trans = stack(q, THICK, eps_il)
                expected = 1 / (q * (eps_ox / np.tanh(q * t) + eff))
                assert abs(face / expected - 1) < 1e-3
                assert abs(surface / face / trans - 1) < 1e-3
                if eps_il == EPS_SI:
                    assert abs(surface / face / np.exp(-q * THICK) - 1) < 1e-3

# Zero-point potential from the weakly damped response (error of order damping/w)
damping = 1e-5


def loss(w, eff):
    w_to, e_low, e_high = SOFT
    eps = e_high + (e_low - e_high) * w_to**2 / (w_to**2 - w * w - 1j * damping * w)
    return -np.imag(1 / (eps + eff)) / np.pi


def zero_point(eff, centre):
    edges = [0.0, centre - 1e-3, centre + 1e-3, 1.0]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        pts = [centre] if a < centre < b else [min(max(0.03, a), b)]
        total += quad(loss, a, b, args=(eff,), points=pts, limit=400)[0]
    return total


for eps_il in (EPS_SI, EPS_OXIDE_LIKE):
    eff = stack(0.4, THICK, eps_il)[0]
    w, diff, _ = mode(0.4, THICK, eps_il)
    scan = np.linspace(0.010, 0.025, 150001)
    assert abs(scan[np.argmax(loss(scan, eff))] - w) < 1e-6
    variance = zero_point(eff, w)
    assert abs(variance / (w * diff / 2) - 1) < 2e-3
    if eps_il == EPS_SI:
        matched_variance = variance

# Kinematics and golden rule against a direct sum over final states
W = float(mode(0.4)[0])
K = np.sqrt(MASS * KT / C)
KF = np.sqrt(MASS * (KT + W) / C)
Q_MIN, Q_MAX = KF - K, KF + K
spacing = 0.001
axis = (np.arange(-550, 550) + 0.5) * spacing
kx, ky = np.meshgrid(axis, axis)
mismatch = C * (kx**2 + ky**2) / MASS - KT - W
q_grid = np.hypot(kx - K, ky)
on_shell = q_grid[np.abs(mismatch) < 2e-4]
assert abs(on_shell.min() - Q_MIN) < 0.003
assert abs(on_shell.max() - Q_MAX) < 0.003
width = 6e-4
delta = np.exp(-0.5 * (mismatch / width)**2) / (width * np.sqrt(2 * np.pi))
direct = []
for d in (0.0, THICK):
    square = COUL * matched_variance * np.exp(-2 * q_grid * d) / q_grid
    direct.append(np.sum(square * delta) * spacing**2 * bose(W, KT) / (2 * np.pi))
    assert abs(direct[-1] / hbar_rate(d) - 1) < 6e-3
F = ratio()
assert abs(direct[1] / direct[0] / F - 1) < 5e-3

# Lower interlayer permittivity: weaker transmission, larger mode amplitude
q_band = np.linspace(Q_MIN, Q_MAX, 50)
_, d_far, t_far = mode(q_band, THICK, EPS_OXIDE_LIKE)
_, d_near, _ = mode(q_band)
w_far = mode(q_band, THICK, EPS_OXIDE_LIKE)[0]
net = (w_far * d_far * bose(w_far, KT) * t_far**2) / (W * d_near * bose(W, KT))
assert np.all(t_far**2 < net) and np.all(net < np.exp(-2 * q_band * THICK))

# Finite depth: density b^3 z^2 exp(-b z)/2, mean depth 3/b
b = 3 / DEPTH
for q in (0.2, 0.7):
    overlap = quad(lambda z: b**3 * z * z * np.exp(-(b + q) * z) / 2, 0, 60)[0]
    assert abs(overlap - (b / (b + q))**3) < 1e-7

# Static screening by the two lowest valleys, silicon-like surroundings
dos = MASS / (np.pi * C)
eta = np.log(np.expm1(DENSITY / (dos * KT)))
compress = dos / (1 + np.exp(-eta))
dn = 1e-4 * KT
numeric = dos * KT * (np.log1p(np.exp(eta + dn / KT))
                      - np.log1p(np.exp(eta - dn / KT))) / (2 * dn)
assert abs(numeric / compress - 1) < 1e-6
q_screen = COUL * compress / (2 * EPS_SI)


def depth_weight(q, cos):
    return (b / (b + q))**6


def screen_weight(q, cos):
    return (q / (q + q_screen))**2


def both_weight(q, cos):
    return depth_weight(q, cos) * screen_weight(q, cos)


def thermal_ratio(level):
    """Average with initial occupation and final-state blocking."""
    x = (np.arange(240) + 0.5) * 0.05
    f = 1 / (1 + np.exp(x - level))
    free = 1 - 1 / (1 + np.exp(x + W / KT - level))
    sums = [sum(g * hbar_rate(d, energy=e * KT, n=200)
                for e, g in zip(x, f * free)) for d in (THICK, 0.0)]
    return sums[0] / sums[1]


nodes, weights = np.polynomial.laguerre.laggauss(24)
sums = [sum(g * hbar_rate(d, energy=x * KT) for x, g in zip(nodes, weights))
        for d in (THICK, 0.0)]
F_THERMAL = sums[0] / sums[1]
assert abs(thermal_ratio(-12.0) / F_THERMAL - 1) < 2e-3
F_DEGENERATE = thermal_ratio(eta)


def valley_ratio(mx, my, n=240):
    """Rate ratio for elliptical energy contours, averaged over both angles."""
    a = (np.arange(n) + 0.5) * 2 * np.pi / n
    i, f = a[:, None], a[None, :]
    r0, r1 = np.sqrt(KT / C), np.sqrt((KT + W) / C)
    q = np.hypot(np.sqrt(mx) * (r1 * np.cos(f) - r0 * np.cos(i)),
                 np.sqrt(my) * (r1 * np.sin(f) - r0 * np.sin(i)))
    return np.sum(np.exp(-2 * q * THICK) / q) / np.sum(1 / q)


assert abs(valley_ratio(MASS, MASS) / F - 1) < 1e-4

tenfold = brentq(lambda d: ratio(d) - 0.1, 0.5, 20)
q_right = np.hypot(K, KF)
hot = KB * 400.0
w_up = float(mode(0.4, branch=UPPER)[0])


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("temperature", TEMP, "K", 0)
show("in-plane mass", MASS, "electron masses", 2)
show("silicon permittivity", EPS_SI, "", 1)
show("soft HfO2 transverse phonon", SOFT[0] * 1e3, "meV", 1)
show("HfO2 permittivity below soft mode", SOFT[1], "", 1)
show("HfO2 permittivity above soft mode", SOFT[2], "", 1)
show("interlayer thickness d", THICK, "nm", 1)
print("MAIN ESTIMATE, matched interlayer")
show("electron energy kT", KT * 1e3, "meV", 2)
show("surface phonon energy", W * 1e3, "meV", 2)
show("phonon occupation", bose(W, KT))
show("initial wavevector k", K, "1/nm", 4)
show("final wavevector k'", KF, "1/nm", 4)
show("smallest allowed q", Q_MIN, "1/nm", 4)
show("largest allowed q", Q_MAX, "1/nm", 4)
show("exp(-2qd) at smallest q", np.exp(-2 * Q_MIN * THICK))
show("exp(-2qd) at largest q", np.exp(-2 * Q_MAX * THICK))
show("q for right-angle scattering", q_right, "1/nm", 4)
show("exp(-2qd) at right angle", np.exp(-2 * q_right * THICK))
show("rate ratio F at E = kT", F)
show("suppression 1/F", 1 / F, "times", 2)
show("effective q from F", -np.log(F) / (2 * THICK), "1/nm", 4)
show("F from direct final-state sum", direct[1] / direct[0])
show("F, Boltzmann average over E", F_THERMAL)
show("F weighted by 1-cos(theta)", ratio(weight=lambda q, c: 1 - c))
show("F for d = 0.5 nm", ratio(0.5))
show("F for d = 2 nm", ratio(2.0))
show("d for tenfold suppression", tenfold, "nm", 2)
print("NEGLECTED EFFECTS, each as the changed F for 1 nm")
show("interlayer permittivity 3.9", ratio(eps_il=EPS_OXIDE_LIKE))
show("metal gate behind 3 nm HfO2", ratio(gate=GATE_DIST))
show("mean electron depth 1.2 nm", ratio(weight=depth_weight))
show("static screening wavevector", q_screen, "1/nm")
show("static screening", ratio(weight=screen_weight))
show("permittivity 3.9, depth, screening together",
     ratio(eps_il=EPS_OXIDE_LIKE, weight=both_weight))
show("sheet density", DENSITY * 1e2, "1e12 cm^-2", 1)
show("Fermi level above subband edge", eta * KT * 1e3, "meV", 1)
show("degenerate average over E", F_DEGENERATE)
show("heavy in-plane mass of other valleys", MASS_LONG, "electron masses", 2)
show("anisotropic valleys", valley_ratio(MASS, MASS_LONG))
show("400 K, E = kT", ratio(energy=hot, kt=hot))
show("phonon emission, E = kT", ratio(sign=-1))
show("upper HfO2 surface phonon", w_up * 1e3, "meV", 1)
show("upper mode absorption", ratio(branch=UPPER))
show("upper/soft absorption rate at contact",
     hbar_rate(0.0, branch=UPPER) / hbar_rate(0.0))
show("hbar*rate, contact, bare", hbar_rate(0.0) * 1e3, "meV", 2)
show("hbar*rate, 1 nm, bare", hbar_rate(THICK) * 1e3, "meV", 2)
show("hbar*rate, 1 nm, depth and screening",
     hbar_rate(THICK, weight=both_weight) * 1e3, "meV", 3)
print("every check passed")
```

Printed output:

```
INPUTS (rough typical values)
temperature: 300 K
in-plane mass: 0.19 electron masses
silicon permittivity: 11.7
soft HfO2 transverse phonon: 12.0 meV
HfO2 permittivity below soft mode: 22.0
HfO2 permittivity above soft mode: 6.5
interlayer thickness d: 1.0 nm
MAIN ESTIMATE, matched interlayer
electron energy kT: 25.85 meV
surface phonon energy: 16.33 meV
phonon occupation: 1.135
initial wavevector k: 0.3591 1/nm
final wavevector k': 0.4586 1/nm
smallest allowed q: 0.0996 1/nm
largest allowed q: 0.8177 1/nm
exp(-2qd) at smallest q: 0.819
exp(-2qd) at largest q: 0.195
q for right-angle scattering: 0.5825 1/nm
exp(-2qd) at right angle: 0.312
rate ratio F at E = kT: 0.535
suppression 1/F: 1.87 times
effective q from F: 0.3128 1/nm
F from direct final-state sum: 0.535
F, Boltzmann average over E: 0.542
F weighted by 1-cos(theta): 0.290
F for d = 0.5 nm: 0.713
F for d = 2 nm: 0.336
d for tenfold suppression: 5.74 nm
NEGLECTED EFFECTS, each as the changed F for 1 nm
interlayer permittivity 3.9: 0.411
metal gate behind 3 nm HfO2: 0.492
mean electron depth 1.2 nm: 0.631
static screening wavevector: 0.865 1/nm
static screening: 0.347
permittivity 3.9, depth, screening together: 0.313
sheet density: 5.0 1e12 cm^-2
Fermi level above subband edge: 22.4 meV
degenerate average over E: 0.534
heavy in-plane mass of other valleys: 0.92 electron masses
anisotropic valleys: 0.422
400 K, E = kT: 0.530
phonon emission, E = kT: 0.550
upper HfO2 surface phonon: 50.1 meV
upper mode absorption: 0.369
upper/soft absorption rate at contact: 0.059
hbar*rate, contact, bare: 28.81 meV
hbar*rate, 1 nm, bare: 15.41 meV
hbar*rate, 1 nm, depth and screening: 0.366 meV
every check passed
```
